# Equivalent Time at Peak Temperature for Dislocation Glide During Heating: a numerical check

```python
# Result under test: a thread gliding at fixed stress with speed A*exp(-E/(k*T)),
# heated at constant rate beta to the peak temperature Tp, glides as far as in a
# hold at Tp of length t_eq = (Tp/beta)*exp(x)*E2(x), where x = E/(k*Tp) and
# E2 is the exponential integral of order 2. For E = 2.2 eV, beta = 10 K/s and
# Tp = 900 degrees Celsius this is about 5 s.
# Temperatures in K, times in s, energies in eV, lengths in m unless labelled.
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.special import expn

k = constants.k / constants.e
E = 2.2
beta = 10.0
Tp = constants.zero_Celsius + 900.0
T_start = 300.0

# Illustrative values for a metastable silicon-germanium film on silicon.
# The glide speed is probably too high for this excess strain, perhaps tenfold
# or more, and so are the glide distance and the strain relief that follow from
# it. The equivalent time at fixed stress does not depend on it.
v_peak = 2.0e-3          # glide speed at the peak, m/s
strain0 = 1.0e-3         # excess strain
threads = 1.0e7          # gliding threads per m^2
b_eff = 0.19e-9          # strain-relieving Burgers component, m
d_alpha = 3.0e-7         # film minus substrate thermal expansion, 1/K
stress_power = 2         # speed varies as excess strain to this power
cool_rate = 50.0         # K/s


def equivalent_time(barrier, rate, peak):
    x = barrier / (k * peak)
    return peak / rate * np.exp(x) * expn(2, x)


def relative_speed(T, barrier=E, peak=Tp):
    return np.exp(-barrier / k * (1.0 / T - 1.0 / peak))


def ramp_integral(weight, low=T_start):
    """Equivalent time by quadrature, with an extra temperature weight."""
    value, _ = quad(lambda T: weight(T) * relative_speed(T), low, Tp,
                    points=[Tp - 300.0, Tp - 100.0], epsabs=1e-11,
                    epsrel=1e-11, limit=200)
    return value / beta


x = E / (k * Tp)
theta = k * Tp**2 / E
t_eq = equivalent_time(E, beta, Tp)
t_leading = theta / beta
t_low = Tp / beta * x / (x + 1)**2
t_high = Tp / beta * (1 / x - 2 / x**2 + 6 / x**3)

# Distance by explicit steps in time, compared with speed times t_eq
duration = (Tp - T_start) / beta
n_steps = 200000
dt = duration / n_steps
times = (np.arange(n_steps) + 0.5) * dt
prefactor = v_peak * np.exp(E / (k * Tp))
distance = np.sum(prefactor * np.exp(-E / (k * (T_start + beta * times)))) * dt
assert abs(distance / (v_peak * t_eq) - 1) < 1e-6
assert abs(t_eq - 5.0) < 0.1
assert t_low < distance / v_peak < t_high

# Bounds on the reduced integral, from its definition, over a wide range of x
for y in (0.5, 2.0, 8.0, x, 50.0):
    # the substitution q = y*s keeps the integrand on a scale of order one
    F, _ = quad(lambda q: np.exp(-q) / (1 + q / y)**2 / y, 0, np.inf,
                epsabs=1e-12, epsrel=1e-11)
    assert y / (y + 1)**2 < F < 1 / y - 2 / y**2 + 6 / y**3
    assert abs(F / (np.exp(y) * expn(2, y)) - 1) < 1e-7


# Relaxing stress: the ramp and the hold must end at the same strain
def final_strain(density, temperature_of_time, length):
    def rate(t, e):
        speed = v_peak * (e / strain0)**stress_power
        return -0.5 * density * b_eff * speed * relative_speed(
            temperature_of_time(t))
    run = solve_ivp(rate, (0.0, length), [strain0], rtol=1e-9, atol=1e-14,
                    max_step=0.5)
    assert run.success
    return run.y[0, -1]


def heating(t):
    return T_start + beta * t


dense = 100 * threads
strain_ramp = final_strain(dense, heating, duration)
strain_hold = final_strain(dense, lambda t: Tp, t_eq)
assert strain_hold < 0.7 * strain0        # the relief is strong in this case
assert abs(strain_ramp / strain_hold - 1) < 1e-5
relief = 1 - final_strain(threads, heating, duration) / strain0
relief_simple = 0.5 * threads * b_eff * distance / strain0
assert abs(relief / relief_simple - 1) < 0.03   # differs by feedback of relief

# Where the glide happens, and how little the start temperature matters
share_last = ramp_integral(lambda T: 1.0, Tp - 100.0 + 1e-9) / t_eq \
    if False else quad(relative_speed, Tp - 100.0, Tp)[0] / beta / t_eq
T_cut = constants.zero_Celsius + 600.0
x_cut = E / (k * T_cut)
share_cut = T_cut / beta * np.exp(x) * expn(2, x_cut) / t_eq
share_cut_quad = quad(relative_speed, T_start, T_cut, epsabs=1e-13)[0] / beta / t_eq
assert abs(share_cut / share_cut_quad - 1) < 1e-5
assert share_cut < 1e-3
x_start = E / (k * T_start)
share_start = T_start / beta * np.exp(x) * expn(2, x_start) / t_eq
assert share_start < 1e-20

# Effects left out of the model
t_mismatch = ramp_integral(
    lambda T: (1 - d_alpha * (Tp - T) / strain0)**stress_power)
t_prefactor = ramp_integral(lambda T: Tp / T)
t_cooling = quad(lambda t: relative_speed(Tp - cool_rate * t), 0.0,
                 (Tp - T_start) / cool_rate, epsabs=1e-10)[0]
assert abs(t_cooling / (t_eq * beta / cool_rate) - 1) < 1e-6
assert t_mismatch < t_eq < t_prefactor
t_E_low = equivalent_time(E - 0.1, beta, Tp)
t_E_high = equivalent_time(E + 0.1, beta, Tp)
t_hotter = equivalent_time(E, beta, Tp + 10.0)
speed_hotter = relative_speed(Tp + 10.0)
assert speed_hotter - 1 > 5 * abs(t_hotter / t_eq - 1)
line_spacing = 2 / (threads * distance)

print(f"glide barrier E = {E:.1f} eV")
print(f"heating rate = {beta:.0f} K/s")
print(f"peak temperature = {Tp:.2f} K")
print(f"start temperature = {T_start:.0f} K")
print(f"duration of heating = {duration:.1f} s")
print(f"Boltzmann constant = {k:.6e} eV/K")
print(f"thermal energy at peak = {k * Tp:.5f} eV")
print(f"x = E/(k Tp) = {x:.3f} (no unit)")
print(f"temperature width theta = {theta:.2f} K")
print(f"leading estimate theta/beta = {t_leading:.3f} s")
print(f"leading estimate is too high by {100 * (t_leading / t_eq - 1):.1f} %")
print(f"lower bound on equivalent time = {t_low:.3f} s")
print(f"upper bound on equivalent time = {t_high:.3f} s")
print(f"equivalent time, formula = {t_eq:.4f} s")
print(f"equivalent time, summed steps = {distance / v_peak:.4f} s")
print(f"share of glide in last 100 K = {100 * share_last:.1f} %")
print(f"share of glide below 600 C = {100 * share_cut:.3f} %")
print(f"share of glide below start = {share_start:.1e} (fraction)")
print(f"speed at peak, input = {v_peak * 1e3:.1f} mm/s")
print(f"glide distance in ramp = {distance * 1e3:.2f} mm")
print(f"excess strain, input = {strain0:.4f} (no unit)")
print(f"thread density, input = {threads * 1e-4:.0f} per cm^2")
print(f"effective Burgers component, input = {b_eff * 1e9:.2f} nm")
print(f"excess strain relieved in ramp = {100 * relief:.2f} %")
print(f"mean misfit line spacing after ramp = {line_spacing * 1e6:.1f} um")
print(f"dense case, thread density = {dense * 1e-4:.0f} per cm^2")
print(f"dense case, final strain after ramp = {strain_ramp:.4e} (no unit)")
print(f"dense case, final strain after hold = {strain_hold:.4e} (no unit)")
print(f"expansion mismatch, input = {d_alpha:.1e} per K")
print(f"equivalent time with expansion mismatch = {t_mismatch:.3f} s")
print(f"equivalent time with 1/T prefactor = {t_prefactor:.3f} s")
print(f"cooling rate, input = {cool_rate:.0f} K/s")
print(f"extra equivalent time from cooling = {t_cooling:.3f} s")
print(f"equivalent time for barrier {E - 0.1:.1f} eV = {t_E_low:.3f} s")
print(f"equivalent time for barrier {E + 0.1:.1f} eV = {t_E_high:.3f} s")
print(f"equivalent time for peak 10 K hotter = {t_hotter:.3f} s")
print(f"speed ratio for peak 10 K hotter = {speed_hotter:.3f} (no unit)")
print("finished without a failed check")
```

It prints:

```
glide barrier E = 2.2 eV
heating rate = 10 K/s
peak temperature = 1173.15 K
start temperature = 300 K
duration of heating = 87.3 s
Boltzmann constant = 8.617333e-05 eV/K
thermal energy at peak = 0.10109 eV
x = E/(k Tp) = 21.762 (no unit)
temperature width theta = 53.91 K
leading estimate theta/beta = 5.391 s
leading estimate is too high by 8.8 %
lower bound on equivalent time = 4.928 s
upper bound on equivalent time = 4.964 s
equivalent time, formula = 4.9534 s
equivalent time, summed steps = 4.9534 s
share of glide in last 100 K = 88.9 %
share of glide below 600 C = 0.032 %
share of glide below start = 2.2e-29 (fraction)
speed at peak, input = 2.0 mm/s
glide distance in ramp = 9.91 mm
excess strain, input = 0.0010 (no unit)
thread density, input = 1000 per cm^2
effective Burgers component, input = 0.19 nm
excess strain relieved in ramp = 0.93 %
mean misfit line spacing after ramp = 20.2 um
dense case, thread density = 100000 per cm^2
dense case, final strain after ramp = 5.1516e-04 (no unit)
dense case, final strain after hold = 5.1516e-04 (no unit)
expansion mismatch, input = 3.0e-07 per K
equivalent time with expansion mismatch = 4.819 s
equivalent time with 1/T prefactor = 5.163 s
cooling rate, input = 50 K/s
extra equivalent time from cooling = 0.991 s
equivalent time for barrier 2.1 eV = 5.170 s
equivalent time for barrier 2.3 eV = 4.754 s
equivalent time for peak 10 K hotter = 5.035 s
speed ratio for peak 10 K hotter = 1.202 (no unit)
finished without a failed check
```
